**Thermomigration of a pure metal with equilibrium vacancies**

The program tests the law $J_A/n=D_vc_{\rm eq}(H_f-Q^*)T'/(kT^2)$, in which a positive value means drift toward the hot side. Here $J_A$ is the atom flux relative to the lattice, $n$ the site density, $D_v$ the vacancy diffusivity, $c_{\rm eq}$ the equilibrium vacancy fraction, $H_f$ the formation enthalpy, $Q^*$ the heat of transport, $T'$ the temperature gradient and $k$ Boltzmann's constant. It asserts that explicit jump counting between fcc planes agrees with the law for six values of $Q^*$, including one above $H_f$, and that a heat ledger gives the same $Q^*$ as the thermal drift. Further assertions compare rate equations for a whole rod with the local law, the marker speed, the effect of sparse sources, the flux between equilibrated ends and the reversal time after a uniform anneal. For rough iridium-like parameters and a chosen $Q^*=0.6$ eV, the output shows $-8.4\times10^{-5}$ nm/s with uniform vacancies and $+1.67\times10^{-4}$ nm/s with equilibrium vacancies. At $Q^*=2.4$ eV the equilibrium drift is coldward, so the reversal is conditional. The output also gives rough sizes for effects outside the model, among them radiation and surface diffusion. Its evaporation rate holds only for an assumed vapour pressure of $5\times10^{-8}$ Torr. Iridium at 2200 K has about $8\times10^{-6}$ Torr, which gives a free evaporation rate of about 0.06 nm/s, several hundred times the drift speed.

## Numerical verification

```python
"""
Result under test: in a pure metal with a vacancy mechanism and vacancies in
local equilibrium, the atom flux relative to the lattice is
    J_A / n = D_v c_eq (H_f - Q) T' / (k T^2),
positive toward the hot end. A positive heat of transport Q therefore drives
atoms coldward only if Q exceeds the vacancy formation enthalpy H_f.
n: sites per volume; D_v: vacancy diffusivity; c_eq: equilibrium vacancy site
fraction; T': temperature gradient; k: Boltzmann constant.
Independent side: explicit atom-vacancy exchanges between planes or cells.
Units: nm, eV, K, s. Velocities are J_A / n.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

KB = const.k / const.e
# Rough iridium-like inputs; the heat of transport is a chosen model value.
LATTICE = 0.384
H_FORM, H_MIG = 1.8, 2.7
S_FORM, S_MIG = 2.0, 1.0       # entropies in units of k
ATTEMPT = 1.0e13
Q_ATOM = 0.6
ROD = 1.0e7
T_COLD, T_HOT = 2000.0, 2400.0
SOURCE_LENGTH = 1.0e4
CELLS = 4000
T_MID = 0.5 * (T_COLD + T_HOT)
GRADIENT = (T_HOT - T_COLD) / ROD


def equilibrium_fraction(T):
    return np.exp(S_FORM - H_FORM / (KB * T))


def vacancy_diffusivity(T):
    return LATTICE**2 * ATTEMPT * np.exp(S_MIG - H_MIG / (KB * T))


def predicted_velocity(T, gradient, Q):
    return (vacancy_diffusivity(T) * equilibrium_fraction(T)
            * (H_FORM - Q) * gradient / (KB * T**2))


def barrier_shares(Q):
    """Heat drawn at origin, saddle and destination; all nonnegative."""
    saddle = (H_MIG - abs(Q)) / 2
    rest = H_MIG - saddle
    return (rest + Q) / 2, saddle, (rest - Q) / 2


def exchange_rates(T_left, T_right, Q):
    """Rates per neighbour for an atom going right and going left."""
    origin, saddle, dest = barrier_shares(Q)
    T_between = 0.5 * (T_left + T_right)
    right = ATTEMPT * np.exp(S_MIG - (origin / T_left + saddle / T_between
                                     + dest / T_right) / KB)
    left = ATTEMPT * np.exp(S_MIG - (origin / T_right + saddle / T_between
                                    + dest / T_left) / KB)
    return right, left


# ---- Explicit neighbour count in the fcc lattice, real plane spacing ----
neighbours = [v for v in itertools.product((-1, 0, 1), repeat=3)
              if sum(abs(u) for u in v) == 2]
forward = sum(1 for v in neighbours if v[0] > 0)
single_rate = exchange_rates(T_MID, T_MID, Q_ATOM)[0]
random_walk_D = 0.5 * single_rate * sum((v[0] * LATTICE / 2)**2
                                        for v in neighbours)
assert abs(random_walk_D / vacancy_diffusivity(T_MID) - 1) < 1e-12


def plane_velocity(T, gradient, Q, uniform=False):
    step = gradient * LATTICE / 2
    T_left, T_right = T - step / 2, T + step / 2
    right, left = exchange_rates(T_left, T_right, Q)
    c_left = equilibrium_fraction(T if uniform else T_left)
    c_right = equilibrium_fraction(T if uniform else T_right)
    sites_per_area = 2 / LATTICE**2
    sites_per_volume = 4 / LATTICE**3
    return (sites_per_area * forward * (c_right * right - c_left * left)
            / sites_per_volume)


test_gradient = 0.04   # larger than in the rod, to limit rounding error
flux_scale = predicted_velocity(T_MID, test_gradient, 0.0)
for Q in (-1.0, 0.0, 0.6, 1.2, H_FORM, 2.4):
    counted = plane_velocity(T_MID, test_gradient, Q)
    formula = predicted_velocity(T_MID, test_gradient, Q)
    assert abs(counted - formula) < 1e-6 * flux_scale
assert plane_velocity(T_MID, test_gradient, 0.6) > 0
assert plane_velocity(T_MID, test_gradient, 2.4) < 0
assert plane_velocity(T_MID, test_gradient, 0.6, uniform=True) < 0

# ---- Heat ledger at uniform temperature against thermal drift ----
origin, saddle, dest = barrier_shares(Q_ATOM)
taken_right = np.array([origin, saddle, dest])    # left, middle, right
taken_left = np.array([dest, saddle, origin])
# After a jump, heat returns where the reverse jump would have drawn it.
gain_right_jump = taken_left - taken_right
gain_left_jump = taken_right - taken_left
count_right, count_left = 1.3, 1.0
ledger = ((count_right * gain_right_jump + count_left * gain_left_jump)
          / (count_right - count_left))
assert abs(ledger.sum()) < 1e-12 and abs(ledger[1]) < 1e-12
delta_T = 0.01
rate_right, rate_left = exchange_rates(T_MID - delta_T / 2,
                                       T_MID + delta_T / 2, Q_ATOM)
Q_from_drift = -KB * T_MID**2 * np.log(rate_right / rate_left) / delta_T
assert abs(ledger[2] - Q_from_drift) < 1e-6
# Make a vacancy on the right, jump right, remove the vacancy on the left.
cycle_heat = ledger + np.array([H_FORM, 0.0, -H_FORM])
mobility_factor = (vacancy_diffusivity(T_MID) * equilibrium_fraction(T_MID)
                   * test_gradient / (KB * T_MID**2))
Q_effective = -plane_velocity(T_MID, test_gradient, Q_ATOM) / mobility_factor
assert abs(cycle_heat[2] - Q_effective) < 1e-5


# ---- Rate equations for a whole rod with vacancy sources and sinks ----
def rod_system(T_low, T_high, cells, Q, source_length, fixed_ends=False):
    h = ROD / cells
    T = T_low + (T_high - T_low) * (np.arange(cells) + 0.5) / cells
    right, left = exchange_rates(T[:-1], T[1:], Q)
    scale = LATTICE**2 / h**2
    sink = vacancy_diffusivity(T) / source_length**2
    source = sink * equilibrium_fraction(T)
    band = np.zeros((3, cells))
    band[0, 1:] = scale * right
    band[2, :-1] = scale * left
    band[1, :-1] -= scale * left
    band[1, 1:] -= scale * right
    band[1] -= sink
    if fixed_ends:
        band[1, 0] = band[1, -1] = -1.0
        band[0, 1] = band[2, -2] = 0.0
        source[0] = equilibrium_fraction(T[0])
        source[-1] = equilibrium_fraction(T[-1])

    def velocity(c):
        return h * scale * (c[1:] * right - c[:-1] * left)
    return T, h, band, source, sink, velocity


def steady_rod(*args, **kwargs):
    T, h, band, source, sink, velocity = rod_system(*args, **kwargs)
    c = solve_banded((1, 1), band, -source)
    return T, h, c, sink, velocity(c)


middle = CELLS // 2 - 1
T, h, c, sink, velocity = steady_rod(T_COLD, T_HOT, CELLS, Q_ATOM,
                                     SOURCE_LENGTH)
T_bonds = 0.5 * (T[:-1] + T[1:])
inside = slice(CELLS // 10, 9 * CELLS // 10)
local_law = predicted_velocity(T_bonds, GRADIENT, Q_ATOM)
worst_local = np.max(np.abs(velocity[inside] / local_law[inside] - 1))
assert worst_local < 5e-4
true_velocity = predicted_velocity(T_MID, GRADIENT, Q_ATOM)
rod_velocity = velocity[middle]
excess = c[middle] / equilibrium_fraction(T[middle]) - 1
# Marker speed from the sites removed between the cold end and the marker.
removed = sink * (c - equilibrium_fraction(T)) * h
marker_speed = removed[:middle + 1].sum()
assert abs(marker_speed / true_velocity - 1) < 1e-3
coarse = steady_rod(T_COLD, T_HOT, CELLS // 2, Q_ATOM, SOURCE_LENGTH)
coarse_velocity = coarse[4][CELLS // 4 - 1]
mesh_shift = rod_velocity / coarse_velocity - 1
assert abs(mesh_shift) < 1e-4

# Closed rod with almost no sources: the flux dies, the profile follows Q.
_, _, c_closed, _, v_closed = steady_rod(T_COLD, T_HOT, CELLS, Q_ATOM,
                                         100 * ROD)
slope = np.log(c_closed[middle + 1] / c_closed[middle])
slope_heat = slope * KB * T_MID**2 / (T[middle + 1] - T[middle])
assert abs(slope_heat - Q_ATOM) < 1e-3
assert abs(v_closed[middle]) < 1e-3 * true_velocity

# Blocked ends and a weak gradient: crossover with source spacing.
for ratio in (0.1, 0.25, 0.5, 1.0):
    weak = steady_rod(T_MID - 1, T_MID + 1, CELLS, Q_ATOM, ratio * ROD)
    share = weak[4][middle] / predicted_velocity(T_MID, 2 / ROD, Q_ATOM)
    assert abs(share - (1 - 1 / np.cosh(0.5 / ratio))) < 2e-3
spacing_share = {}
for spacing in (1.0e6, 1.0e7):
    result = steady_rod(T_COLD, T_HOT, CELLS, Q_ATOM, spacing)
    spacing_share[spacing] = result[4][middle] / true_velocity

# Equilibrated ends and no inner sources: flux from quadrature.
end_velocity = {}
for Q in (Q_ATOM, 2.4):
    T_e, _, _, _, v_e = steady_rod(T_COLD, T_HOT, CELLS, Q, np.inf,
                                   fixed_ends=True)
    resistance = quad(lambda t: np.exp(Q / KB * (1 / t - 1 / T_MID))
                      / vacancy_diffusivity(t) / GRADIENT,
                      T_e[0], T_e[-1], epsabs=0, epsrel=1e-10)[0]
    ends = [equilibrium_fraction(t) * np.exp(Q / KB * (1 / t - 1 / T_MID))
            for t in (T_e[0], T_e[-1])]
    expected = (ends[1] - ends[0]) / resistance
    assert abs(v_e[middle] / expected - 1) < 1e-4
    end_velocity[Q] = v_e[middle]
assert end_velocity[Q_ATOM] > 0 > end_velocity[2.4]

# ---- Uniform anneal, then the gradient: early coldward flux reverses ----
D_mid = vacancy_diffusivity(T_MID)
c_mid = equilibrium_fraction(T_MID)
relax_time = SOURCE_LENGTH**2 / D_mid
flip_formula = relax_time * np.log(H_FORM / (H_FORM - Q_ATOM))
_, _, band, source, _, velocity_of = rod_system(T_COLD, T_HOT, CELLS, Q_ATOM,
                                                SOURCE_LENGTH)
dt = relax_time / 800
implicit = -0.5 * dt * band
implicit[1] += 1
c_time = np.full(CELLS, c_mid)
naive_velocity = -D_mid * c_mid * Q_ATOM * GRADIENT / (KB * T_MID**2)
initial_velocity = velocity_of(c_time)[middle]
assert abs(initial_velocity / naive_velocity - 1) < 1e-4
history = [initial_velocity]
for _ in range(800):
    change = band[1] * c_time
    change[:-1] += band[0, 1:] * c_time[1:]
    change[1:] += band[2, :-1] * c_time[:-1]
    c_time = solve_banded((1, 1), implicit,
                          c_time + 0.5 * dt * change + dt * source)
    history.append(velocity_of(c_time)[middle])
history = np.array(history)
first = int(np.argmax(history > 0))
assert first > 0 and np.all(history[first:] > 0)
flip_found = dt * (first - history[first]
                   / (history[first] - history[first - 1]))
assert abs(flip_found / flip_formula - 1) < 0.01

# ---- Rough sizes of effects outside the model ----
pair_binding, pair_barrier_drop = 0.2, 0.3
pairs = 6 * c_mid * np.exp(pair_binding / (KB * T_MID))
pair_flux = pairs * np.exp(pair_barrier_drop / (KB * T_MID))
site_volume = LATTICE**3 / 4
stress_MPa = 10.0
stress_energy = stress_MPa * 1e6 * site_volume * 1e-27 / const.e
drive_energy = (H_FORM - Q_ATOM) * (T_HOT - T_COLD) / T_MID
diameter, surface_layer, surface_D = 5.0e6, 0.2, 1.0e9
surface_ratio = 4 * surface_layer * surface_D / (diameter * D_mid * c_mid)
pressure_torr, mass_u = 5.0e-8, 192.2
evaporation = (pressure_torr * const.torr
               / np.sqrt(2 * np.pi * mass_u * const.atomic_mass
                         * const.k * T_MID)
               * site_volume * 1e-27 * 1e9)
emissivity, conductivity = 0.3, 100.0
curvature = (4 * emissivity * const.Stefan_Boltzmann * T_MID**4
             / (conductivity * diameter * 1e-9))
gradient_change = curvature * ROD * 1e-9 / (GRADIENT * 1e9)
charge_number, seebeck = 5.0, 1.0e-5
thermoelectric = charge_number * seebeck * T_MID
thermal_D = 3.0e13
thermal_time = ROD**2 / (np.pi**2 * thermal_D)
raised = 0.1
raised_factor = ((H_FORM + raised - Q_ATOM) / (H_FORM - Q_ATOM)
                 * np.exp(-raised / (KB * T_MID)))
melting = 2720.0

print(f"lattice parameter (rough): {LATTICE:.3f} nm")
print(f"formation, migration enthalpy (rough): {H_FORM}, {H_MIG} eV")
print(f"formation, migration entropy (rough): {S_FORM}, {S_MIG} k")
print(f"attempt frequency (rough): {ATTEMPT:.1e} 1/s")
print(f"heat of transport (chosen): {Q_ATOM} eV")
print(f"barrier shares origin, saddle, destination: "
      f"{origin:.3f}, {saddle:.3f}, {dest:.3f} eV")
print(f"rod length: {ROD:.1e} nm; source length: {SOURCE_LENGTH:.1e} nm")
print(f"cold, middle, hot temperature: {T_COLD}, {T_MID}, {T_HOT} K")
print(f"gradient: {GRADIENT:.2e} K/nm")
print(f"kT at middle: {KB * T_MID:.4f} eV")
print(f"vacancy fraction cold, middle, hot: "
      f"{equilibrium_fraction(T_COLD):.3e}, {c_mid:.3e}, "
      f"{equilibrium_fraction(T_HOT):.3e}")
print(f"vacancy diffusivity at middle: {D_mid:.3e} nm^2/s")
print(f"D_v times c_eq at middle: {D_mid * c_mid:.1f} nm^2/s")
print(f"heat carried by jump, ledger: {ledger[2]:.4f} eV")
print(f"heat of transport from drift: {Q_from_drift:.4f} eV")
print(f"heat carried by full cycle: {cycle_heat[2]:.4f} eV")
print(f"effective heat from counted flux: {Q_effective:.4f} eV")
print(f"velocity, uniform vacancies: {naive_velocity:.3e} nm/s")
print(f"velocity, equilibrium formula: {true_velocity:.3e} nm/s")
print(f"velocity, rod rate equations: {rod_velocity:.3e} nm/s")
print(f"main velocity: {true_velocity * 3600:.3f} nm/h "
      f"= {true_velocity * 36000:.2f} angstrom/h")
print(f"atom flux: {true_velocity / site_volume:.3e} 1/(nm^2 s)")
print(f"coldward marker speed, site count: {marker_speed:.3e} nm/s")
print(f"steady marker drift in 1000 h: {marker_speed * 3.6e6:.1f} nm")
print(f"velocity if Q = 2.4 eV: "
      f"{predicted_velocity(T_MID, GRADIENT, 2.4):.3e} nm/s")
print(f"largest local-law error, inner rod: {worst_local:.1e}")
print(f"relative vacancy excess at middle: {excess:.1e}")
print(f"mesh shift, {CELLS // 2} to {CELLS} cells: {mesh_shift:.1e}")
print(f"closed rod, slope enthalpy: {slope_heat:.4f} eV")
for spacing, share in spacing_share.items():
    print(f"flux share, source length {spacing:.0e} nm: {share:.4f}")
print(f"ends only, Q = 0.6 eV: {end_velocity[Q_ATOM]:.3e} nm/s")
print(f"ends only, Q = 2.4 eV: {end_velocity[2.4]:.3e} nm/s")
print(f"vacancy relaxation time: {relax_time:.2f} s")
print(f"reversal time, formula: {flip_formula:.2f} s")
print(f"reversal time, rate equations: {flip_found:.2f} s")
print(f"pair binding, barrier drop (rough): "
      f"{pair_binding}, {pair_barrier_drop} eV")
print(f"pairs per vacancy: {pairs:.4f}; flux size: {pair_flux:.3f}")
print(f"stress difference (assumed): {stress_MPa} MPa")
print(f"stress energy / thermal drive: {stress_energy / drive_energy:.4f}")
print(f"rod diameter: {diameter:.1e} nm; layer: {surface_layer} nm")
print(f"surface diffusivity (rough): {surface_D:.1e} nm^2/s")
print(f"surface / bulk transport capacity: {surface_ratio:.3f}")
print(f"vapour pressure (assumed, far below Ir): {pressure_torr:.1e} Torr")
print(f"evaporation recession at this pressure: {evaporation:.2e} nm/s")
print(f"emissivity {emissivity}, conductivity {conductivity} W/(m K), rough")
print(f"radiation: gradient change / gradient: {gradient_change:.2f}")
print(f"effective charge {charge_number}, Seebeck {seebeck:.0e} V/K, rough")
print(f"thermoelectric part of Q, size: {thermoelectric:.3f} eV")
print(f"thermal diffusivity (rough): {thermal_D:.1e} nm^2/s")
print(f"thermal settling time: {thermal_time:.2f} s")
print(f"flux factor if H_f rises {raised} eV: {raised_factor:.3f}")
print(f"middle T / melting T ({melting:.0f} K, rough): {T_MID / melting:.2f}")
print("done: every assertion held")
```

Printed output:

```
lattice parameter (rough): 0.384 nm
formation, migration enthalpy (rough): 1.8, 2.7 eV
formation, migration entropy (rough): 2.0, 1.0 k
attempt frequency (rough): 1.0e+13 1/s
heat of transport (chosen): 0.6 eV
barrier shares origin, saddle, destination: 1.125, 1.050, 0.525 eV
rod length: 1.0e+07 nm; source length: 1.0e+04 nm
cold, middle, hot temperature: 2000.0, 2200.0, 2400.0 K
gradient: 4.00e-05 K/nm
kT at middle: 0.1896 eV
vacancy fraction cold, middle, hot: 2.152e-04, 5.561e-04, 1.227e-03
vacancy diffusivity at middle: 2.617e+06 nm^2/s
D_v times c_eq at middle: 1455.2 nm^2/s
heat carried by jump, ledger: 0.6000 eV
heat of transport from drift: 0.6000 eV
heat carried by full cycle: -1.2000 eV
effective heat from counted flux: -1.2000 eV
velocity, uniform vacancies: -8.373e-05 nm/s
velocity, equilibrium formula: 1.675e-04 nm/s
velocity, rod rate equations: 1.675e-04 nm/s
main velocity: 0.603 nm/h = 6.03 angstrom/h
atom flux: 1.183e-02 1/(nm^2 s)
coldward marker speed, site count: 1.675e-04 nm/s
steady marker drift in 1000 h: 602.9 nm
velocity if Q = 2.4 eV: -8.373e-05 nm/s
largest local-law error, inner rod: 2.5e-06
relative vacancy excess at middle: 4.5e-06
mesh shift, 2000 to 4000 cells: 1.6e-08
closed rod, slope enthalpy: 0.6000 eV
flux share, source length 1e+06 nm: 0.9953
flux share, source length 1e+07 nm: 0.0959
ends only, Q = 0.6 eV: 1.076e-04 nm/s
ends only, Q = 2.4 eV: -3.320e-05 nm/s
vacancy relaxation time: 38.21 s
reversal time, formula: 15.49 s
reversal time, rate equations: 15.49 s
pair binding, barrier drop (rough): 0.2, 0.3 eV
pairs per vacancy: 0.0096; flux size: 0.047
stress difference (assumed): 10.0 MPa
stress energy / thermal drive: 0.0040
rod diameter: 5.0e+06 nm; layer: 0.2 nm
surface diffusivity (rough): 1.0e+09 nm^2/s
surface / bulk transport capacity: 0.110
vapour pressure (assumed, far below Ir): 5.0e-08 Torr
evaporation recession at this pressure: 3.82e-04 nm/s
emissivity 0.3, conductivity 100.0 W/(m K), rough
radiation: gradient change / gradient: 0.80
effective charge 5.0, Seebeck 1e-05 V/K, rough
thermoelectric part of Q, size: 0.110 eV
thermal diffusivity (rough): 3.0e+13 nm^2/s
thermal settling time: 0.34 s
flux factor if H_f rises 0.1 eV: 0.639
middle T / melting T (2720 K, rough): 0.81
done: every assertion held
```
